# Resist reactions caused by electrons from a thick underlayer: verification in Python

```python
"""
Result under test: a thick underlayer (z < 0) emits n electrons per volume,
uniformly and isotropically. Each makes one straight exponential flight of
mean L and reacts at its end. The reactions in a matching thick resist (z > 0)
per interface area are N = n L / 4.
Symbols: L mean flight, n emission density, mu direction cosine to the normal,
E2 and E3 exponential integrals, t underlayer and d resist thickness.
Lengths are in nm, energies in eV, the dose in mJ/cm2.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import expn

rng = np.random.default_rng(20241)

# ---------------- inputs: rough typical values ----------------
wavelength = 13.5
dose = 60.0
resist_thickness = 30.0
underlayer_thickness = 10.0
absorption = 0.005
electrons_per_photon = 2.0
L = 2.0
site_density = 5.0
step_energy = 1.0
electron_energy = 15.0
beta = 1.0
turn_chance = 0.5
L_other_resist = 3.0

# ---------------- emission density and main result ----------------
photon_joule = const.h * const.c / (wavelength * 1e-9)
photon_ev = photon_joule / const.e
fluence_top = dose * 1e-3 / 1e14 / photon_joule
fluence_interface = fluence_top * math.exp(-absorption * resist_thickness)
n = fluence_interface * absorption * electrons_per_photon
N = n * L / 4

# ---------------- sampling of starts and flights ----------------
samples = 4_000_000
depth_range = 12 * L
start_depth = (np.arange(samples) + 0.5) / samples * depth_range
mu = rng.uniform(-1, 1, samples)
flight = rng.exponential(L, samples)
crossed = flight * mu > start_depth
length_sampled = depth_range * crossed.mean()
assert abs(length_sampled / (L / 4) - 1) < 0.015   # sampling error about 0.4 %

# only the mean flight length matters for the count
length_fixed = depth_range * np.mean(L * mu > start_depth)
gamma_flight = rng.gamma(3.0, L / 3.0, samples)
length_gamma = depth_range * np.mean(gamma_flight * mu > start_depth)
assert abs(length_fixed / (L / 4) - 1) < 0.015
assert abs(length_gamma / (L / 4) - 1) < 0.015

# ---------------- quadrature over depth and direction ----------------
length_quad = dblquad(lambda m, z: 0.5 * math.exp(-z / (m * L)),
                      0, 40 * L, 0, 1)[0]
assert abs(length_quad / (L / 4) - 1) < 1e-6

# ---------------- profile from the three-dimensional kernel ----------------
def kernel_density(x):
    """Reactions per volume at height x, per unit emission density."""
    def ring(radius, height):
        r2 = radius**2 + height**2
        return radius * math.exp(-math.sqrt(r2) / L) / (2 * L * r2)
    return dblquad(ring, x, x + 40 * L, 0, 40 * L)[0]

for x in (0.5 * L, L, 2 * L):
    assert abs(kernel_density(x) / (0.5 * expn(2, x / L)) - 1) < 1e-5

# ---------------- finite layers ----------------
def finite_length(t, d):
    return L / 2 * (0.5 - expn(3, t / L) - expn(3, d / L)
                    + expn(3, (t + d) / L))

def finite_length_quad(t, d):
    return dblquad(lambda m, z: 0.5 * (math.exp(-z / (m * L))
                   - math.exp(-(z + d) / (m * L))), 0, t, 0, 1)[0]

for t, d in ((L, 0.5 * L), (0.3 * L, 2 * L)):
    assert abs(finite_length(t, d) / finite_length_quad(t, d) - 1) < 1e-6
factor_finite = finite_length(underlayer_thickness, resist_thickness) / (L / 4)
bottom_share = finite_length(60 * L, L) / (L / 4)

# ---------------- resist with another mean flight ----------------
up = mu > 0
free_paths = rng.exponential(1.0, up.sum())        # in units of mean flights
left_over = free_paths - start_depth[up] / (mu[up] * L)
entered = left_over > 0
heights = left_over[entered] * mu[up][entered] * L_other_resist
length_mismatch = depth_range * entered.sum() / samples
mean_height_mismatch = heights.mean()
assert abs(length_mismatch / (L / 4) - 1) < 0.015
assert abs(mean_height_mismatch / (2 * L_other_resist / 3) - 1) < 0.02
matched_height = np.mean((flight * mu - start_depth)[crossed])
assert abs(matched_height / (2 * L / 3) - 1) < 0.02

# ---------------- light attenuation in the underlayer ----------------
factor_light = quad(lambda z: math.exp(-absorption * z)
                    * 0.5 * expn(2, z / L), 0, 40 * L)[0] / (L / 4)
assert abs(factor_light - (1 - 2 * absorption * L / 3)) < 1e-4  # second order

# ---------------- potential step at the interface ----------------
step_ratio = step_energy / electron_energy
factor_step = 1 - step_ratio
passes = crossed & (electron_energy * mu**2 > step_energy)
assert abs(depth_range * passes.mean() / (L / 4) - factor_step) < 0.015

def transmission(m):
    q = math.sqrt(max(m * m - step_ratio, 0.0))
    return 4 * m * q / (m + q)**2

m_test = 0.4
q_test = math.sqrt(m_test**2 - step_ratio)
reflected, transmitted = np.linalg.solve(
    np.array([[-1.0, 1.0], [m_test, q_test]]), np.array([1.0, m_test]))
assert abs(q_test / m_test * transmitted**2 - transmission(m_test)) < 1e-12
factor_wave = quad(lambda m: 2 * m * transmission(m),
                   math.sqrt(step_ratio), 1)[0]
assert factor_wave < factor_step

# ---------------- anisotropic photoelectrons ----------------
azimuth = rng.uniform(0, 2 * np.pi, samples)   # relative to the polarisation
cos_polar = np.sqrt(1 - mu**2) * np.cos(azimuth)
weight = 1 + beta * (3 * cos_polar**2 - 1) / 2
factor_beta = 1 - beta / 8
assert abs(depth_range * np.mean(weight * crossed) / (L / 4)
           - factor_beta) < 0.02

# ---------------- several flights before the reaction ----------------
def mean_abs_displacement(w):
    """Mean |z| in units of the mean flight; w is the chance to fly on."""
    def integrand(k):
        if k < 0.02:
            deficit = 1 / 3 - k**2 / 5 + k**4 / 7
            g = 1 - k**2 * deficit
        else:
            g = math.atan(k) / k
            deficit = (1 - g) / k**2
        return deficit / (1 - w * g)
    return 2 / math.pi * (quad(integrand, 0, 1)[0]
                          + quad(integrand, 1, np.inf)[0])

assert abs(mean_abs_displacement(0.0) - 0.5) < 1e-6
factor_more_flights = mean_abs_displacement(turn_chance) / 0.5
factor_bent_path = (1 - turn_chance) * factor_more_flights
walkers = 2_000_000
displacement = np.zeros(walkers)
active = np.arange(walkers)
while active.size:
    displacement[active] += (rng.exponential(L, active.size)
                             * rng.uniform(-1, 1, active.size))
    active = active[rng.random(active.size) < turn_chance]
walk_range = 16 * L
walk_depth = (np.arange(walkers) + 0.5) / walkers * walk_range
walk_factor = walk_range * np.mean(displacement > walk_depth) / (L / 4)
assert abs(walk_factor / factor_more_flights - 1) < 0.02

# ---------------- used-up reactive units ----------------
sites = 1_000_000
attempts = rng.poisson(sites * n / site_density)
used = np.unique(rng.integers(0, sites, attempts)).size / sites
assert abs(used - (1 - math.exp(-n / site_density))) < 1e-3

def added_reactions(x):
    own = n * (1 - 0.5 * expn(2, x / L))
    return site_density * (math.exp(-own / site_density)
                           - math.exp(-n / site_density))

factor_sites = quad(added_reactions, 0, 40 * L)[0] / N
assert 0 < factor_sites < 1

# ---------------- output ----------------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

print("INPUTS (rough typical or illustrative values)")
show("wavelength", wavelength, "nm")
show("incident dose", dose, "mJ/cm2")
show("resist thickness d", resist_thickness, "nm")
show("underlayer thickness t", underlayer_thickness, "nm")
show("absorption coefficient", absorption, "1/nm")
show("reacting electrons per absorbed photon", electrons_per_photon)
show("mean flight L", L, "nm")
show("reactive units", site_density, "1/nm3")
show("potential step U", step_energy, "eV")
show("electron energy E", electron_energy, "eV")
show("asymmetry beta", beta)
show("chance to turn and fly on", turn_chance)
print("MAIN RESULT")
show("photon energy", photon_ev, "eV")
show("photons per area, resist top", fluence_top, "1/nm2")
show("photons per area, interface", fluence_interface, "1/nm2")
show("emission density n", n, "1/nm3")
show("L/4", L / 4, "nm")
show("reactions per area N = n L/4", N, "1/nm2")
show("the same N", N * 1e14, "1/cm2")
show("N / (n d)", N / (n * resist_thickness))
print("PROFILE IN THE RESIST")
show("density at interface", n / 2, "1/nm3")
show("density at height L", n / 2 * expn(2, 1.0), "1/nm3")
show("mean height 2L/3", 2 * L / 3, "nm")
show("share of N within L of the interface", bottom_share)
print("CHECKS OF THE LENGTH N/n")
show("quadrature", length_quad, "nm", 7)
show("sampled, exponential flights", length_sampled, "nm")
show("sampled, fixed flights", length_fixed, "nm")
show("sampled, gamma flights", length_gamma, "nm")
show("sampled, resist mean flight changed", length_mismatch, "nm")
show("changed resist mean flight", L_other_resist, "nm")
show("its sampled mean height", mean_height_mismatch, "nm")
print("NEGLECTED EFFECTS, factor on n L/4")
show("finite layers", factor_finite, "", 5)
show("light attenuation in underlayer", factor_light, "", 5)
show("potential step, classical", factor_step)
show("potential step, with wave reflection", factor_wave)
show("photoelectron asymmetry", factor_beta)
show("used-up reactive units", factor_sites)
show("several flights, each of mean L", factor_more_flights)
show("the same, sampled", walk_factor)
show("several flights, whole path of mean L", factor_bent_path)
print("done: every assertion held")
```

Printed output:

```
INPUTS (rough typical or illustrative values)
wavelength: 13.5 nm
incident dose: 60 mJ/cm2
resist thickness d: 30 nm
underlayer thickness t: 10 nm
absorption coefficient: 0.005 1/nm
reacting electrons per absorbed photon: 2
mean flight L: 2 nm
reactive units: 5 1/nm3
potential step U: 1 eV
electron energy E: 15 eV
asymmetry beta: 1
chance to turn and fly on: 0.5
MAIN RESULT
photon energy: 91.84 eV
photons per area, resist top: 40.78 1/nm2
photons per area, interface: 35.1 1/nm2
emission density n: 0.351 1/nm3
L/4: 0.5 nm
reactions per area N = n L/4: 0.1755 1/nm2
the same N: 1.755e+13 1/cm2
N / (n d): 0.01667
PROFILE IN THE RESIST
density at interface: 0.1755 1/nm3
density at height L: 0.02606 1/nm3
mean height 2L/3: 1.333 nm
share of N within L of the interface: 0.7806
CHECKS OF THE LENGTH N/n
quadrature: 0.5 nm
sampled, exponential flights: 0.5004 nm
sampled, fixed flights: 0.4971 nm
sampled, gamma flights: 0.4994 nm
sampled, resist mean flight changed: 0.4999 nm
changed resist mean flight: 3 nm
its sampled mean height: 2.003 nm
NEGLECTED EFFECTS, factor on n L/4
finite layers: 0.99824
light attenuation in underlayer: 0.99338
potential step, classical: 0.9333
potential step, with wave reflection: 0.9225
photoelectron asymmetry: 0.875
used-up reactive units: 0.939
several flights, each of mean L: 1.491
the same, sampled: 1.495
several flights, whole path of mean L: 0.7456
done: every assertion held
```
